**Two or four electrons in the dangling orbitals of a surface dimer**

The program diagonalizes the many-electron Hamiltonian of two dangling orbitals with level splitting g·h, hopping t, repulsion U and elastic energy K·h²/2, where h is the height difference of the two atoms. It asserts that with two electrons the level dimer loses stability below the derived critical stiffness, and that the closed forms for the energy gain hold for two electrons without repulsion and for three electrons. With four electrons it asserts that the electronic energy does not depend on tilt, for several values of g and t. For t = 0.4 eV, U = 0.8 eV, g = 36 eV/nm and K = 500 eV/nm², two electrons give a tilt of 0.064 nm and a gain of 0.18 eV, while four give no tilt. The hybrid formula for the s fraction and the softening by an empty σ* orbital are also tested numerically. Restricted Hartree–Fock calculations on Si₂H₄ and As₂H₄ assert that an unequal fold lowers the energy of the first and raises that of the second. A CASSCF(2,2) calculation, printed without an assertion on its sign, reverses the silicon result to +0.11 eV, so the small molecule does not settle whether silicon buckles.

## Check in Python

```python
"""Why Si dimers on Si(001) buckle and As dimers stay symmetric.
Result under test: two dangling orbitals with levels -g*h/2 (raised atom) and
+g*h/2, hopping t, on-site repulsion U and elastic energy K*h^2/2 buckle with
2 electrons if K < 2 g^2 (S-U)/(S(S+U)), S = sqrt(U^2+16 t^2), but have their
only minimum at h = 0 with 4 electrons. h = height difference of the atoms.
Small molecules test the same mechanism by Hartree-Fock calculations.
Energies in eV, lengths in nm."""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, mcscf

t, U, g, K = 0.4, 0.8, 36.0, 500.0
sp_gap, bond = 7.0, 0.235          # rough s-p separation and bond length
sigma_gap = 6.0                  # assumed distance to the empty sigma* level

# Many-electron Hamiltonian; modes: raised up/down, lowered up/down
I2, Z = np.eye(2), np.diag([1.0, -1.0])
A = np.array([[0.0, 1.0], [0.0, 0.0]])


def annihilator(mode):
    result = np.eye(1)
    for j in range(4):
        result = np.kron(result, Z if j < mode else A if j == mode else I2)
    return result


c = [annihilator(j) for j in range(4)]
n = [op.T @ op for op in c]
n_up, n_down = n[0] + n[1], n[2] + n[3]
count = np.rint(np.diag(n_up + n_down)).astype(int)
hop = sum(c[j].T @ c[j + 2] + c[j + 2].T @ c[j] for j in (0, 1))
repel = n[0] @ n[1] + n[2] @ n[3]


def ground(electrons, h, rep=U, hopping=t, slope=g):
    H = -slope * h / 2 * (n_up - n_down) - hopping * hop + rep * repel
    keep = np.flatnonzero(count == electrons)
    values, vectors = np.linalg.eigh(H[np.ix_(keep, keep)])
    v = vectors[:, 0]
    transfer = v @ (n_up - n_down)[np.ix_(keep, keep)] @ v
    return values[0], transfer


def total(electrons, h, rep=U):
    return ground(electrons, h, rep)[0] + K * h**2 / 2


def best_tilt(electrons, rep=U):
    grid = np.linspace(0, 0.15, 151)
    i = int(np.argmin([total(electrons, h, rep) for h in grid]))
    if i == 0:
        h = 0.0
    else:
        h = minimize_scalar(lambda x: total(electrons, x, rep),
                            bounds=(grid[i - 1], grid[min(i + 1, 150)]),
                            method="bounded", options={"xatol": 1e-10}).x
    gain = total(electrons, 0, rep) - total(electrons, h, rep)
    return h, gain, ground(electrons, h, rep)[1]


def critical_K(rep):
    S = np.sqrt(rep**2 + 16 * t**2)
    return 2 * g**2 * (S - rep) / (S * (S + rep))


# Two electrons: closed forms against diagonalization
W = g**2 / (2 * K)
h_free, gain_free, transfer_free = best_tilt(2, 0.0)
assert abs(gain_free - (W - t)**2 / W) < 1e-7
assert abs(h_free - 2 * np.sqrt(W**2 - t**2) / g) < 1e-5
step = 1e-4
for rep in (0.0, 0.3, U, 2.0):
    bend = 2 * (ground(2, step, rep)[0] - ground(2, 0, rep)[0]) / step**2
    assert abs(-bend / critical_K(rep) - 1) < 1e-3
h_si, gain_si, transfer_si = best_tilt(2)
assert h_si > 0.01 and gain_si > 0
assert abs(K * h_si - g * transfer_si / 2) < 1e-3
U_limit = brentq(lambda x: critical_K(x) - K, 0, 5)

# Four electrons: electronic energy must not respond to any tilt
for slope in (5.0, g, 100.0):
    for hopping in (0.1, t, 1.5):
        for h in (0.0, 0.03, 0.1):
            energy, transfer = ground(4, h, U, hopping, slope)
            assert abs(energy - 2 * U) < 1e-10 and abs(transfer) < 1e-10
h_as, gain_as, transfer_as = best_tilt(4)
assert h_as == 0.0

# Control: one electron removed from the full pair
W3 = g**2 / (4 * K)
h_3, gain_3, transfer_3 = best_tilt(3)
assert h_3 > 0.01 and abs(gain_3 - (W3 - t)**2 / (2 * W3)) < 1e-7


# Dangling hybrid found as the vector orthogonal to three bond hybrids
def s_fraction(u):
    """u = atom height above its three neighbours / bond length."""
    cos_bonds = u**2 - (1 - u**2) / 2
    sb = brentq(lambda x: x + (1 - x) * cos_bonds, 0.0, 0.5)
    rows = []
    for phi in 2 * np.pi * np.arange(3) / 3:
        r = np.sqrt(1 - u**2)
        direction = np.array([r * np.cos(phi), r * np.sin(phi), -u])
        rows.append(np.r_[np.sqrt(sb), np.sqrt(1 - sb) * direction])
    rows = np.array(rows)
    assert np.allclose(rows @ rows.T, np.eye(3), atol=1e-9)
    return np.linalg.svd(rows)[2][-1, 0]**2


for u in (0.2, 1 / 3, 0.45):
    assert abs(s_fraction(u) - 2 / np.tan(np.arccos(u))**2) < 1e-8
du = 1e-3
s_slope = (s_fraction(1/3 + du) - s_fraction(1/3 - du)) / (2 * du * bond)
assert abs(s_slope * 16 * bond / 27 - 1) < 1e-3
g_hybrid = sp_gap * s_slope

# Mixing of the full pair with an empty sigma* orbital


def filled_with_sigma(h):
    a = g * h / 2
    H = np.array([[-t, a, a], [a, t, 0], [a, 0, -t + sigma_gap]])
    return 2 * np.linalg.eigvalsh(H)[:2].sum()


softening = -2 * (filled_with_sigma(1e-3) - filled_with_sigma(0)) / 1e-6
assert abs(softening / (g**2 / sigma_gap) - 1) < 1e-2
assert softening < K

# Real molecules H2X-XH2; flap = angle of the HXH bisector to the X-X axis
hartree = const.physical_constants["Hartree energy in eV"][0]
shape = {"Si": (0.225, 0.148, 54.7), "As": (0.245, 0.152, 46.0)}


def molecule(element, flap, delta):
    """Return energy in eV, charge of the more pyramidal end, SCF object."""
    length, xh, half = shape[element]
    half = np.radians(half)
    atoms = []
    for side, angle in ((-1, flap + delta), (1, flap - delta)):
        angle = np.radians(angle)
        centre = np.array([side * length / 2, 0, 0])
        atoms.append((element, tuple(10 * centre)))
        for y in (-1, 1):
            arm = np.array([side * np.cos(half) * np.cos(angle),
                            y * np.sin(half), -np.cos(half) * np.sin(angle)])
            atoms.append(("H", tuple(10 * (centre + xh * arm))))
    mol = gto.M(atom=atoms, basis="def2-svp", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol).density_fit()
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    charges = mf.mulliken_pop(verbose=0)[1]
    return mf.e_tot * hartree, float(np.sum(charges[:3])), mf


flap_si = 54.7
si0, si10, si20 = [molecule("Si", flap_si, d) for d in (0, 10, 20)]
angles = np.array([70.0, 80.0, 90.0, 100.0])
energies = np.array([molecule("As", a, 0)[0] for a in angles])
fit = np.polyfit(angles - 85, energies - energies.min(), 2)
flap_as = 85 - fit[1] / (2 * fit[0])
assert fit[0] > 0 and 65 < flap_as < 105
as0, as10, as20 = [molecule("As", flap_as, d) for d in (0, 10, 20)]
as_low0, as_low20 = [molecule("As", flap_si, d) for d in (0, 20)]
assert si10[0] < si0[0] and si20[0] < si0[0]
assert as10[0] > as0[0] and as20[0] > as0[0]
assert si20[1] < 0 and abs(as20[1]) < 0.5 * abs(si20[1])
cas = []
for result in (si0, si20):
    mc = mcscf.CASSCF(result[2], 2, 2)
    mc.verbose = 0
    mc.kernel()
    assert mc.converged
    cas.append(mc.e_tot * hartree)

# Sizes of neglected effects
kT = const.k * 300 / const.e
flip_time = np.exp(gain_si / kT) / 1e13
thermal_h = np.sqrt(kT / K)
row, dimer, screening = 0.384, 0.23, (1 + 11.7) / 2
coulomb = const.e / (4 * np.pi * const.epsilon_0 * 1e-9)
q = transfer_si / 2
far = np.sqrt(row**2 + dimer**2 + h_si**2)
neighbour = 2 * q**2 * coulomb / screening * (1 / row - 1 / far)

print(f"Hopping t = {t:.2f} eV; repulsion U = {U:.2f} eV")
print(f"Level slope g = {g:.1f} eV/nm; stiffness K = {K:.0f} eV/nm^2")
print(f"Rough s-p separation {sp_gap:.1f} eV; bond {bond:.3f} nm")
print(f"Dangling s fraction, tetrahedral: {s_fraction(1/3):.3f}")
print(f"Slope of s fraction: {s_slope:.2f} per nm")
print(f"Ideal-hybrid g with neighbours held fixed: {g_hybrid:.1f} eV/nm")
print(f"2 electrons, U=0: W = {W:.3f} eV")
print(f"2 electrons, U=0: h = {h_free:.4f} nm, gain {gain_free:.3f} eV")
print(f"2 electrons, U=0: n_up-n_down = {transfer_free:.3f}")
print(f"Critical K at U=0: {critical_K(0):.0f} eV/nm^2")
print(f"Critical K with U: {critical_K(U):.0f} eV/nm^2")
print(f"2 electrons with U: h = {h_si:.4f} nm, gain {gain_si:.3f} eV")
print(f"2 electrons with U: n_up-n_down = {transfer_si:.3f}")
print(f"2 electrons with U: level splitting g*h = {g*h_si:.3f} eV")
print(f"U where symmetric Si becomes locally stable: {U_limit:.3f} eV")
print(f"4 electrons: h = {h_as:.4f} nm, gain {gain_as:.3f} eV")
print(f"4 electrons: n_up-n_down = {transfer_as:.3f}")
print(f"4 electrons: cost of tilt to Si height {K*h_si**2/2:.3f} eV")
print(f"3 electrons: W3 = {W3:.3f} eV, h = {h_3:.4f} nm")
print(f"3 electrons: gain {gain_3:.4f} eV, transfer {transfer_3:.3f}")
print(f"Assumed sigma* distance D = {sigma_gap:.1f} eV")
print(f"Softening of full pair by sigma*: {softening:.0f} eV/nm^2")
print(f"kT at 300 K: {kT:.4f} eV")
print(f"Rough Si flip time at 300 K, 1e13/s attempts: {flip_time:.1e} s")
print(f"Thermal rms h of full pair at 300 K: {thermal_h:.4f} nm")
print(f"Dimer spacing {row:.3f} nm, length {dimer:.2f} nm")
print(f"Surface screening factor: {screening:.2f}")
print(f"Neighbour energy, orbital occupations as charges: {neighbour:.3f} eV")
for name in ("Si", "As"):
    length, xh, half = shape[name]
    print(f"{name}2H4 input: {name}-{name} {length:.3f} nm, "
          f"{name}-H {xh:.3f} nm, HXH {2*half:.1f} deg")
print(f"Symmetric flap angle: Si {flap_si:.1f}, As {flap_as:.1f} deg")
print(f"Si2H4 RHF energy change, 10 deg: {si10[0]-si0[0]:+.3f} eV")
print(f"Si2H4 RHF energy change, 20 deg: {si20[0]-si0[0]:+.3f} eV")
print(f"As2H4 RHF energy change, 10 deg: {as10[0]-as0[0]:+.3f} eV")
print(f"As2H4 RHF energy change, 20 deg: {as20[0]-as0[0]:+.3f} eV")
print(f"Charge of pyramidal end, 20 deg: Si {si20[1]:+.3f} e")
print(f"Charge of pyramidal end, 20 deg: As {as20[1]:+.3f} e")
print(f"As2H4 at Si flap angle, 20 deg: {as_low20[0]-as_low0[0]:+.3f} eV")
print(f"Si2H4 CASSCF(2,2) change, 20 deg: {cas[1]-cas[0]:+.3f} eV")
print("all tests passed")
```

Output:

```
Hopping t = 0.40 eV; repulsion U = 0.80 eV
Level slope g = 36.0 eV/nm; stiffness K = 500 eV/nm^2
Rough s-p separation 7.0 eV; bond 0.235 nm
Dangling s fraction, tetrahedral: 0.250
Slope of s fraction: 7.18 per nm
Ideal-hybrid g with neighbours held fixed: 50.3 eV/nm
2 electrons, U=0: W = 1.296 eV
2 electrons, U=0: h = 0.0685 nm, gain 0.619 eV
2 electrons, U=0: n_up-n_down = 1.902
Critical K at U=0: 1620 eV/nm^2
Critical K with U: 553 eV/nm^2
2 electrons with U: h = 0.0641 nm, gain 0.181 eV
2 electrons with U: n_up-n_down = 1.781
2 electrons with U: level splitting g*h = 2.308 eV
U where symmetric Si becomes locally stable: 0.874 eV
4 electrons: h = 0.0000 nm, gain 0.000 eV
4 electrons: n_up-n_down = 0.000
4 electrons: cost of tilt to Si height 1.028 eV
3 electrons: W3 = 0.648 eV, h = 0.0283 nm
3 electrons: gain 0.0475 eV, transfer 0.787
Assumed sigma* distance D = 6.0 eV
Softening of full pair by sigma*: 216 eV/nm^2
kT at 300 K: 0.0259 eV
Rough Si flip time at 300 K, 1e13/s attempts: 1.1e-10 s
Thermal rms h of full pair at 300 K: 0.0072 nm
Dimer spacing 0.384 nm, length 0.23 nm
Surface screening factor: 6.35
Neighbour energy, orbital occupations as charges: 0.141 eV
Si2H4 input: Si-Si 0.225 nm, Si-H 0.148 nm, HXH 109.4 deg
As2H4 input: As-As 0.245 nm, As-H 0.152 nm, HXH 92.0 deg
Symmetric flap angle: Si 54.7, As 79.7 deg
Si2H4 RHF energy change, 10 deg: -0.079 eV
Si2H4 RHF energy change, 20 deg: -0.276 eV
As2H4 RHF energy change, 10 deg: +0.138 eV
As2H4 RHF energy change, 20 deg: +0.547 eV
Charge of pyramidal end, 20 deg: Si -0.166 e
Charge of pyramidal end, 20 deg: As +0.047 e
As2H4 at Si flap angle, 20 deg: +0.416 eV
Si2H4 CASSCF(2,2) change, 20 deg: +0.111 eV
all tests passed
```
